**Maxwell–Kohn–Sham equations tested on two electrons and one cavity mode**

The program treats two singlet electrons coupled to one transverse, spatially varying mode by full minimal coupling, with a model repulsion and the speed of light set to 1 atomic unit. The symbols are n for the density, j for the particle current, A for the mean quantized field, q for the mode amplitude, a for the external vector potential and a_xc for the exchange-correlation vector potential. It asserts continuity, the recovery of the external current from Maxwell's equation, and the short-time response n₀δa on which the uniqueness proof rests. It also asserts that a_xc, built from the density, current and mode amplitude of the correlated evolution, satisfies the local force equation, and that the force in the ground state is that of the static potential found from the density. Finally it evolves the orbital and the mode together and asserts that density, current j_x and mode amplitude follow the correlated evolution. The largest deviations are 1.2 × 10⁻⁷ per bohr in the density and 1.1 × 10⁻⁹ atomic units in q. With a_xc = 0 they rise to 5.0 × 10⁻² per bohr and 1.2 × 10⁻² atomic units.

## Numerical verification

```python
"""Maxwell-Kohn-Sham theory with full minimal coupling, tested on a solvable model.

Claim: with the exchange-correlation vector potential a_xc, the equations
  i d(phi)/dt = {[p + a + A + a_xc]^2/2 + v + v_H} phi
  (d^2/dt^2 - c^2 Laplacian) A = 4 pi P (j_ext - j)
reproduce density n, particle current j and mean field A of the correlated
electron-photon system. P projects on the retained transverse modes.
Also tested: n d(a_xc)/dt - j x curl(a_xc) equals the difference between the
exact and the mean-field local forces.

Model: two singlet electrons, periodic in x, uniform in y and z (area S), zero
canonical y and z momentum; one mode A_y = g q cos(k x), g = sqrt(8 pi/(S L)).
a: external vector potential; drive: external current projected on the mode.
n and j are integrated over y and z (per length). Hartree atomic units;
the speed of light is a model parameter, not the natural one.
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.sparse.linalg import LinearOperator, eigsh

length, area, light_speed = 6.0, 10.0, 1.0
v_strength, w_strength = 0.2, 0.2
ax_strength, ay_strength, drive_strength = 0.1, 0.2, 0.5
duration, dt = 8.0, 0.01
points, levels = 25, 14

dx = length / points
x = dx * np.arange(points)
k = 2 * np.pi / length
omega = light_speed * k
g = np.sqrt(8 * np.pi / (area * length))
cosx, sinx = np.cos(k * x), np.sin(k * x)
dcosx = -k * sinx
wave_numbers = 2 * np.pi * np.fft.fftfreq(points, dx)
D = np.fft.ifft(1j * wave_numbers[:, None]
                * np.fft.fft(np.eye(points), axis=0), axis=0).real
P = -1j * D
lower = np.diag(np.sqrt(np.arange(1, levels)), 1).astype(complex)
q = (lower + lower.T) / np.sqrt(2 * omega)
p_mode = 1j * np.sqrt(omega / 2) * (lower.T - lower)
q2 = q @ q
v = v_strength * cosx
separation = x[:, None] - x[None, :]
w = w_strength * np.cos(k * separation)
dw = -k * w_strength * np.sin(k * separation)
static_pair = v[:, None] + v[None, :] + w
mode_energy = omega * (np.arange(levels) + 0.5)
diamagnetic = 0.5 * g**2 * (cosx[:, None]**2 + cosx[None, :]**2)


def external(t, probe=0.0):
    pulse = np.sin(np.pi * t / duration)**2
    a_x = ax_strength * pulse * (1 + sinx) + probe * 0.5 * t**2 * cosx
    a_y = ay_strength * pulse * cosx + probe * 0.5 * t**2 * sinx
    return a_x, a_y, drive_strength * pulse


def apply_h(psi, a_x, a_y, drive):
    velocity = P + np.diag(a_x)
    kinetic = 0.5 * velocity @ velocity
    out = (kinetic @ psi.reshape(points, -1)).reshape(psi.shape)
    out = out + kinetic @ psi
    scalar = static_pair + 0.5 * (a_y[:, None]**2 + a_y[None, :]**2)
    linear = g * ((cosx * a_y)[:, None] + (cosx * a_y)[None, :]) - drive
    out += psi * (scalar[:, :, None] + mode_energy)
    out += (psi @ q2) * diamagnetic[:, :, None]
    out += (psi @ q) * linear[:, :, None]
    return out


def local(bra, ket):
    """Two-electron local expectation value, per length."""
    return 2 * dx * np.sum(bra.conj() * ket, axis=(1, 2)).real


def p_first(psi):
    return (P @ psi.reshape(points, -1)).reshape(psi.shape)


def measure(psi, a_x, a_y):
    n = local(psi, psi)
    nq = local(psi, psi @ q)
    j_x = local(psi, p_first(psi)) + n * a_x
    j_y = g * cosx * nq + n * a_y
    return n, j_x, j_y, 0.5 * dx * nq.sum()


def propagate(psi, steps, probe=0.0, keep=()):
    records, kept = [], {}
    for i in range(steps + 1):
        t = i * dt
        start = external(t, probe)
        records.append(measure(psi, start[0], start[1]))
        if i in keep:
            kept[i] = psi.copy()
        if i == steps:
            break
        mid, end = external(t + dt / 2, probe), external(t + dt, probe)
        k1 = -1j * apply_h(psi, *start)
        k2 = -1j * apply_h(psi + 0.5 * dt * k1, *mid)
        k3 = -1j * apply_h(psi + 0.5 * dt * k2, *mid)
        k4 = -1j * apply_h(psi + dt * k3, *end)
        psi = psi + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    return [np.array(column) for column in zip(*records)], kept, psi


# Correlated electron-photon ground state
shape = (points, points, levels)
zero = np.zeros(points)
dim = points * points * levels
operator = LinearOperator(
    (dim, dim), dtype=float,
    matvec=lambda u: apply_h(u.reshape(shape), zero, zero, 0.0).real.ravel())
guess = np.zeros(shape)
guess[:, :, 0] = 1.0
energy, vector = eigsh(operator, k=1, which='SA', v0=guess.ravel(),
                       ncv=40, tol=1e-11)
psi0 = vector[:, 0].reshape(shape).astype(complex) / dx

# Exact driven evolution
steps = int(round(duration / dt))
snapshots = (steps // 4, steps // 2, 3 * steps // 4)
(n, j_x, j_y, Q), kept, psi_end = propagate(psi0, steps, keep=snapshots)
times = dt * np.arange(steps + 1)
fields = [external(t) for t in times]
a_x = np.array([f[0] for f in fields])
a_y = np.array([f[1] for f in fields])
drive = np.array([f[2] for f in fields])
norm_error = abs(0.5 * dx * n[-1].sum() - 1)
top_level = dx**2 * np.sum(abs(psi_end[:, :, -1])**2)
assert norm_error < 1e-6 and top_level < 1e-8 and n.min() > 0.01

# Continuity and Maxwell equation: the external current is read off from j and A


def first(f, i):
    return (f[i - 2] - 8 * f[i - 1] + 8 * f[i + 1] - f[i + 2]) / (12 * dt)


continuity_error = max(np.max(abs(first(n, i) + D @ j_x[i])) for i in snapshots)
Q_second = (-Q[:-4] + 16 * Q[1:-3] - 30 * Q[2:-2]
            + 16 * Q[3:-1] - Q[4:]) / (12 * dt**2)
recovered = Q_second + omega**2 * Q[2:-2] + g * dx * (j_y[2:-2] @ cosx)
maxwell_error = np.max(abs(recovered - drive[2:-2]))
assert continuity_error < 1e-5 and maxwell_error < 1e-5

# Uniqueness: potentials that first differ at order t^2 give currents that do so
short = 10
base = propagate(psi0, short)[0]
probed = propagate(psi0, short, probe=1.0)[0]
scale = 0.5 * (short * dt)**2
probe_x = (probed[1][-1] - base[1][-1]) / scale
probe_y = (probed[2][-1] - base[2][-1]) / scale
probe_error = max(np.max(abs(probe_x - n[0] * cosx)),
                  np.max(abs(probe_y - n[0] * sinx))) / np.max(n[0])
assert probe_error < 0.01

# Kohn-Sham potential from the amplitude and phase of the doubly filled orbital
v_H = dx * n @ w
root = np.sqrt(n)
curvature = root @ D.T @ D.T / root
phase_rate = -(0.5 * (j_x**2 + j_y**2) / n**2 + v + v_H - 0.5 * curvature)
phase = CubicSpline(times, phase_rate, axis=0).antiderivative()(times)
axc_x = j_x / n - phase @ D.T - a_x
axc_y = j_y / n - a_y - g * Q[:, None] * cosx


def xc_force(psi, i):
    """Exact minus mean-field force densities, from the correlated state."""
    vpsi = p_first(psi) + a_x[i][:, None, None] * psi
    qpsi = psi @ q
    nq, nq2 = local(psi, qpsi), local(psi, psi @ q2)
    n_p = local(psi, psi @ p_mode.T)
    jq = local(qpsi, vpsi)
    stress_ks = (D @ n[i])**2 / (4 * n[i]) + j_x[i]**2 / n[i]
    kinetic = -D @ (local(vpsi, vpsi) - stress_ks)
    pair_force = 2 * dx * np.sum(np.sum(abs(psi)**2, axis=2) * dw, axis=1)
    interaction = -(pair_force - n[i] * (D @ v_H[i]))
    magnetic = -g * dcosx * (g * cosx * (nq2 - Q[i] * nq)
                             + a_y[i] * (nq - n[i] * Q[i]))
    shear = g * cosx * jq + a_y[i] * j_x[i] - j_x[i] * j_y[i] / n[i]
    electric_y = g * cosx * (n_p - n[i] * 0.5 * dx * n_p.sum())
    magnetic_y = g * dcosx * (jq - Q[i] * j_x[i])
    return kinetic, interaction, magnetic, -D @ shear, electric_y, magnetic_y


force_error = 0.0
for i in snapshots:
    parts = xc_force(kept[i], i)
    slope = D @ axc_y[i]
    left_x = n[i] * first(axc_x, i) - j_y[i] * slope
    left_y = n[i] * first(axc_y, i) + j_x[i] * slope
    error_x = np.max(abs(left_x - sum(parts[:3]))) / np.max(abs(left_x))
    error_y = np.max(abs(left_y - sum(parts[3:]))) / np.max(abs(left_y))
    force_error = max(force_error, error_x, error_y)
assert force_error < 1e-3

# Static limit: the force equals that of the scalar potential found from n alone
v_xc = 0.5 * curvature[0] - v - v_H[0]
static_force = -n[0] * (D @ v_xc)
static_error = (np.max(abs(sum(xc_force(psi0, 0)[:3]) - static_force))
                / np.max(abs(static_force)))
assert static_error < 1e-3


def maxwell_kohn_sham(xc_factor):
    """Orbital and classical mode evolve together.

    After the start, the exact j and A enter only through a_xc.
    """
    def rate(phi, amplitude, speed, i):
        A_x = a_x[i] + xc_factor * axc_x[i]
        A_y = a_y[i] + g * amplitude * cosx + xc_factor * axc_y[i]
        density = 2 * abs(phi)**2
        vphi = P @ phi + A_x * phi
        potential = v + dx * w @ density + 0.5 * A_y**2
        h_phi = 0.5 * (P @ vphi + A_x * vphi) + potential * phi
        acceleration = (drive[i] - omega**2 * amplitude
                        - g * dx * np.sum(cosx * density * A_y))
        current = 2 * (phi.conj() * vphi).real
        return (-1j * h_phi, speed, acceleration), (density, current, amplitude)

    def shifted(state, change, h):
        return tuple(s + h * c for s, c in zip(state, change))

    state = (np.sqrt(n[0] / 2).astype(complex), Q[0], 0.0)
    h, history = 2 * dt, []
    for i in range(0, steps + 1, 2):
        r1, observed = rate(*state, i)
        history.append(observed)
        if i == steps:
            break
        r2 = rate(*shifted(state, r1, h / 2), i + 1)[0]
        r3 = rate(*shifted(state, r2, h / 2), i + 1)[0]
        r4 = rate(*shifted(state, r3, h), i + 2)[0]
        state = tuple(s + h / 6 * (b + 2 * c + 2 * d + e)
                      for s, b, c, d, e in zip(state, r1, r2, r3, r4))
    return [np.array(column) for column in zip(*history)]


ks = maxwell_kohn_sham(1.0)
mean_field = maxwell_kohn_sham(0.0)
exact = (n[::2], j_x[::2], Q[::2])
ks_errors = [np.max(abs(u - e)) for u, e in zip(ks, exact)]
mf_errors = [np.max(abs(u - e)) for u, e in zip(mean_field, exact)]
assert max(ks_errors) < 1e-4
assert all(m > 10 * s for m, s in zip(mf_errors, ks_errors))

half = steps // 2
half_parts = xc_force(kept[half], half)
bohr = const.physical_constants['Bohr radius'][0]
potential_unit = const.hbar / (const.e * bohr)


def show(label, value, unit='a.u.', form='.5f'):
    print(f'{label}: {value:{form}} {unit}'.rstrip())


show('period L', length, 'bohr', '.1f')
show('area S', area, 'bohr^2', '.1f')
show('model speed of light', light_speed, 'a.u.', '.1f')
show('strength of v(x) = v0 cos(kx)', v_strength, 'hartree', '.2f')
show('strength of w(x) = w0 cos(kx)', w_strength, 'hartree', '.2f')
show('strength of a_x = ax0 s(t)(1+sin kx)', ax_strength, 'a.u.', '.2f')
show('strength of a_y = ay0 s(t) cos kx', ay_strength, 'a.u.', '.2f')
show('strength of mode drive J0 s(t)', drive_strength, 'a.u.', '.2f')
show('pulse duration T in s(t) = sin^2(pi t/T)', duration, 'a.u.', '.1f')
show('time step of exact run', dt, 'a.u.', '.3f')
print(f'grid points: {points} (spatial maxima and minima are taken over these); photon levels: {levels}')
show('wave number k', k, '1/bohr')
show('mode frequency', omega, 'hartree')
show('coupling g', g)
show('ground-state energy with zero point', energy[0], 'hartree', '.6f')
show('initial density, minimum', n[0].min(), '1/bohr')
show('initial density, maximum', n[0].max(), '1/bohr')
show('lowest density during run', n.min(), '1/bohr')
show('norm error at end', norm_error, '', '.1e')
show('highest photon level population at end', top_level, '', '.1e')
show('continuity residual', continuity_error, 'a.u.', '.1e')
show('error of recovered external drive', maxwell_error, 'a.u.', '.1e')
show('probe time', short * dt, 'a.u.', '.2f')
show('relative error of probe response n0*da', probe_error, '', '.1e')
show('static v_xc, maximum minus minimum', np.ptp(v_xc), 'hartree')
show('relative error of static force', static_error, '', '.1e')
show('relative error of dynamic xc force', force_error, '', '.1e')
show('mid-pulse time', times[half], 'a.u.', '.2f')
names = ('x kinetic', 'x interaction', 'x magnetic',
         'y kinetic', 'y electric', 'y magnetic')
for name, part in zip(names, half_parts):
    show('mid-pulse max xc force density, ' + name, np.max(abs(part)),
         'hartree/bohr^2', '.6f')
show('mid-pulse max |A_y|', g * abs(Q[half]))
show('mid-pulse max |a_xc,x|', np.max(abs(axc_x[half])))
show('same in SI', np.max(abs(axc_x[half])) * potential_unit, 'V s/m', '.3e')
show('mid-pulse max |a_xc,y|', np.max(abs(axc_y[half])), 'a.u.', '.6f')
show('same in SI', np.max(abs(axc_y[half])) * potential_unit, 'V s/m', '.3e')
show('mid-pulse q, exact', Q[half], 'a.u.', '.6f')
show('mid-pulse q, Maxwell-Kohn-Sham', ks[2][half // 2], 'a.u.', '.6f')
show('mid-pulse q, mean field', mean_field[2][half // 2], 'a.u.', '.6f')
for name, unit, s, m in zip(('density', 'current j_x', 'mode amplitude q'),
                            ('1/bohr', 'a.u.', 'a.u.'), ks_errors, mf_errors):
    show(f'largest error of {name}, Maxwell-Kohn-Sham', s, unit, '.1e')
    show(f'largest error of {name}, mean field', m, unit, '.2e')
print('verified')
```

Printed output:

```
period L: 6.0 bohr
area S: 10.0 bohr^2
model speed of light: 1.0 a.u.
strength of v(x) = v0 cos(kx): 0.20 hartree
strength of w(x) = w0 cos(kx): 0.20 hartree
strength of a_x = ax0 s(t)(1+sin kx): 0.10 a.u.
strength of a_y = ay0 s(t) cos kx: 0.20 a.u.
strength of mode drive J0 s(t): 0.50 a.u.
pulse duration T in s(t) = sin^2(pi t/T): 8.0 a.u.
time step of exact run: 0.010 a.u.
grid points: 25 (spatial maxima and minima are taken over these); photon levels: 14
wave number k: 1.04720 1/bohr
mode frequency: 1.04720 hartree
coupling g: 0.64721 a.u.
ground-state energy with zero point: 0.548656 hartree
initial density, minimum: 0.18043 1/bohr
initial density, maximum: 0.48635 1/bohr
lowest density during run: 0.14000 1/bohr
norm error at end: 5.6e-12
highest photon level population at end: 2.2e-14
continuity residual: 1.5e-10 a.u.
error of recovered external drive: 8.2e-10 a.u.
probe time: 0.10 a.u.
relative error of probe response n0*da: 7.1e-04
static v_xc, maximum minus minimum: 0.13399 hartree
relative error of static force: 1.5e-09
relative error of dynamic xc force: 3.9e-07
mid-pulse time: 4.00 a.u.
mid-pulse max xc force density, x kinetic: 0.007909 hartree/bohr^2
mid-pulse max xc force density, x interaction: 0.019334 hartree/bohr^2
mid-pulse max xc force density, x magnetic: 0.043035 hartree/bohr^2
mid-pulse max xc force density, y kinetic: 0.001752 hartree/bohr^2
mid-pulse max xc force density, y electric: 0.001511 hartree/bohr^2
mid-pulse max xc force density, y magnetic: 0.000820 hartree/bohr^2
mid-pulse max |A_y|: 0.22736 a.u.
mid-pulse max |a_xc,x|: 0.52589 a.u.
same in SI: 6.541e-06 V s/m
mid-pulse max |a_xc,y|: 0.022810 a.u.
same in SI: 2.837e-07 V s/m
mid-pulse q, exact: 0.351286 a.u.
mid-pulse q, Maxwell-Kohn-Sham: 0.351286 a.u.
mid-pulse q, mean field: 0.345550 a.u.
largest error of density, Maxwell-Kohn-Sham: 1.2e-07 1/bohr
largest error of density, mean field: 5.04e-02 1/bohr
largest error of current j_x, Maxwell-Kohn-Sham: 5.4e-08 a.u.
largest error of current j_x, mean field: 3.04e-02 a.u.
largest error of mode amplitude q, Maxwell-Kohn-Sham: 1.1e-09 a.u.
largest error of mode amplitude q, mean field: 1.24e-02 a.u.
verified
```
